# Valence of SmB₆ from 4f photoemission areas: final-state labels

A mixed-valent samarium site combines two configurations, $4f^6$ (divalent) and $4f^5$ (trivalent). Photoemission from the 4f shell gives one multiplet for each of them, and the two areas fix the valence. This page works through a wrong evaluation first, then mends it.

## Conventions and premises

- $x$ is the weight of $4f^5$ in the initial state and $1-x$ the weight of $4f^6$. No other 4f configuration is present.
- The valence of samarium is $v = 8 - \langle N_f\rangle$, where $N_f$ counts 4f electrons before emission. Hence $4f^6$ has $v=2$, $4f^5$ has $v=3$, and the mixture has $v = 2+x$.
- $A_N$ is the area of the multiplet whose **final** state holds $N$ 4f electrons. It covers all terms of that multiplet, after subtraction of the background and of emission from other shells.
- The sudden approximation holds, and each final state has a definite number of 4f electrons.
- Summed over the detected photoelectron states, every occupied 4f spin orbital contributes the same strength $\sigma$, in both multiplets, and different orbitals do not interfere.

The exercise uses made-up readings for a model of SmB₆, in common arbitrary units:

| Peak label in the data file | Area |
|---|---|
| $4f^5$ | 48 |
| $4f^4$ | 52 |

The valences below belong to these readings.

## Wrong attempt: do not use

> **This evaluation is wrong.** It takes the peak labels for initial configurations.
>
> **W1.** A site that emits into the peak labelled $4f^N$ had $N$ 4f electrons before emission.
>
> **W2.** Such a site offers $N$ electrons to the light. With $p_N$ the weight of the configuration, $A_N = \sigma N p_N$.
>
> **W3.** The two weights add up to one, so
> $$p_4 = \frac{A_4/4}{A_5/5 + A_4/4}.$$
> The readings give $p_4 =$ 0.5752.
>
> **W4.** A $4f^5$ site has valence 3 and a $4f^4$ site has valence 4. Therefore $v_\text{wrong} = 3 + p_4 =$ 3.575.

## The symptom

The initial state contains $4f^6$ and $4f^5$, so its valence must lie between 2 and 3. The attempt returns 3.575, which is above 3. It also gives weight to an initial $4f^4$ configuration that the premises exclude.

A limiting case shows the same fault without any readings. Let every site be divalent, $x=0$. Each emission then leads from $4f^6$ to $4f^5$, so $A_4=0$. Steps W3 and W4 give $p_4=0$ and $v_\text{wrong}=3$, although the valence is 2.

## The faulty line

The fault is in **W1**. Photoemission removes one 4f electron, so a peak labelled by its final configuration $4f^N$ comes from a site that held $N+1$ of them. The correct reading of the labels is:

| Final configuration (label) | Initial configuration | Valence before emission | Electrons available |
|---|---|---|---|
| $4f^5$ | $4f^6$ | 2 | 6 |
| $4f^4$ | $4f^5$ | 3 | 5 |

The counting idea in W2 is sound: the area is proportional to the number of electrons in the initial configuration. W2 inserts the wrong number because it inherits W1.

## Mended derivation

### Step 1: the initial state

Write the normalised state for a general pair of configurations $f^{n+1}$ and $f^n$:

$$|g\rangle = \sqrt{1-x}\,|f^{n+1};0\rangle + \sqrt{x}\,|f^{n};1\rangle .$$

The second entry in each ket counts the electrons that the 4f shell has handed to the rest of the crystal. Samarium has $n=5$.

### Step 2: the area of one multiplet

Let $f_m$ remove an electron from the 4f spin orbital $m$, and let $P_N$ project onto states with $N$ 4f electrons. By the premises on $\sigma$ and on the final states, the area summed over all terms of the multiplet is

$$A_N = \sigma \sum_m \langle g| f_m^\dagger P_N f_m |g\rangle .$$

Since $f_m$ lowers the 4f count by one, $P_N f_m = f_m P_{N+1}$. This moves the projector onto the initial state:

$$A_N = \sigma\,\langle g| \Big(\sum_m f_m^\dagger f_m\Big) P_{N+1} |g\rangle = \sigma\,(N+1)\,\langle g|P_{N+1}|g\rangle .$$

The sum over $m$ is the number operator, which equals $N+1$ on the projected state. The two parts of $|g\rangle$ do not interfere in the areas, because they lead to final states with different 4f counts.

### Step 3: the two areas

The weights are $\langle g|P_{n+1}|g\rangle = 1-x$ and $\langle g|P_{n}|g\rangle = x$. Hence

$$A_n = \sigma (n+1)(1-x), \qquad A_{n-1} = \sigma n x,$$

$$\boxed{\,A_n : A_{n-1} = (n+1)(1-x) : n x\,}$$

### Step 4: solve for the valence

The ratio of the areas gives

$$\frac{1-x}{x} = \frac{n\,A_n}{(n+1)\,A_{n-1}} .$$

If $f^{n+1}$ is the divalent configuration, $v = 2+x$ and

$$v = 2 + \frac{1}{1 + \dfrac{n\,A_n}{(n+1)\,A_{n-1}}} .$$

For samarium, with $n=5$,

$$v = 2 + \frac{1}{1 + \dfrac{5A_5}{6A_4}} .$$

For ytterbium, with $4f^{14}$ divalent and $4f^{13}$ trivalent, $n=13$ and

$$v = 2 + \frac{1}{1 + \dfrac{13A_{13}}{14A_{12}}} .$$

### Step 5: insert the readings

The areas 48 and 52 give $x =$ 0.5652 and $v =$ 2.565. This lies between 2 and 3, as the premises require. The divalent limit also comes out right: $A_4 \to 0$ at fixed $A_5>0$ makes the denominator grow without bound, and $v \to 2$.

## Size of the error

For the readings above, the wrong valence exceeds the correct one by 1.010.

To see where this comes from, put $A_5 = 6\sigma(1-x)$ and $A_4 = 5\sigma x$ into W3:

$$p_4 = \frac{5x/4}{6(1-x)/5 + 5x/4} = \frac{25x}{24+x} .$$

The error is then

$$v_\text{wrong} - v = 3 + \frac{25x}{24+x} - (2+x) = 1 + \frac{x(1-x)}{24+x} .$$

It has two parts:

1. **The unit.** Each site is assigned one 4f electron too few, which raises the valence by 1.
2. **The remainder.** The areas are divided by 5 and 4 instead of 6 and 5. The attempt uses $(1-p_4)/p_4 = 4A_5/(5A_4)$ where the correct ratio is $(1-x)/x = 5A_5/(6A_4)$. The first is $24/25$ of the second, so $p_4$ comes out slightly above $x$ in a mixed state.

| $x$ | Correct $v$ | $v_\text{wrong}$ | Error |
|---|---|---|---|
| 0 | 2 | 3 | 1 |
| 1/4 | 2.250 | 3.258 | 1.008 |
| 1/2 | 2.500 | 3.510 | 1.010 |
| 3/4 | 2.750 | 3.758 | 1.008 |
| 1 | 3 | 4 | 1 |

The remainder vanishes at both ends. Setting its derivative to zero gives $x^2 + 48x - 24 = 0$, whose root between 0 and 1 is $x = 10\sqrt6 - 24$, or 0.495. There the remainder reaches its maximum, $49 - 20\sqrt6$, or 0.0102. The error in the samarium valence therefore stays between 1 and 1.010 for every mixture of the two configurations.

### Comparison with an error in the areas

Let $r = A_5/A_4$. Then $x = 6/(6+5r)$, and differentiation gives

$$\delta v = -x(1-x)\,\frac{\delta r}{r}$$

to first order. An assumed relative error of 5 % in $r$ changes $v$ by 0.0123 in magnitude. The labelling error is 82 times as large.

## Assigning the peaks by energy

A simple shell model tells which multiplet lies deeper. Leave out the splitting into terms and the hybridisation energy, measure one-electron energies from the Fermi level, and take

$$E(N) = \varepsilon N + \tfrac12 U N(N-1), \qquad U>0 .$$

Emission from $4f^N$ has the binding energy

$$B_{N\to N-1} = E(N-1) - E(N) = -\varepsilon - U(N-1) .$$

The two samarium peaks are therefore separated by

$$B_{5\to4} - B_{6\to5} = U .$$

In the mixed-valent state the two configurations are degenerate when the released electron sits at the Fermi level. This means $E(6)=E(5)$, so $B_{6\to5}=0$ and $B_{5\to4}=U$. In this model:

- the peak at the Fermi level starts from $4f^6$, ends in $4f^5$ and measures the divalent weight;
- the peak deeper by $U$ starts from $4f^5$, ends in $4f^4$ and measures the trivalent weight.

The order of the peaks does not reveal which labelling a data file uses, since the deeper peak carries the smaller 4f count in both. The pair of labels does. For a mixture of $4f^6$ and $4f^5$, the labels $\{4f^6, 4f^5\}$ are initial configurations and $\{4f^5, 4f^4\}$ are final ones.

## Practice problem

**Problem.** The two multiplets have equal areas. Find the valence for samarium and for ytterbium.

**Solution.** With $A_n = A_{n-1}$, step 4 gives $x = (n+1)/(2n+1)$.

- Samarium, $n=5$: $x = 6/11$ and $v =$ 2.545.
- Ytterbium, $n=13$: $x = 14/27$ and $v =$ 2.519.

Equal areas thus mean a trivalent weight above one half, because a trivalent site has one 4f electron fewer to emit.